**Runge-Lenz algebra and Pauli's spectrum for a hydrogen-like ion**

For $H=p^2/2-Z/r$ in atomic units, with $\mathbf L=\mathbf r\times\mathbf p$ and $\mathbf A=\frac12(\mathbf p\times\mathbf L-\mathbf L\times\mathbf p)-Z\hat{\mathbf r}$, the result is $[A_i,A_j]=-2iH\epsilon_{ijk}L_k$ and $A^2=Z^2+2H(L^2+1)$, and hence $E=-Z^2/2n^2$ with $n=2j+1$ and degeneracy $n^2$, where $j(j+1)$ is the common Casimir value of $\mathbf J_{1,2}=\frac12(\mathbf L\pm\mathbf K)$ and $\mathbf K=\mathbf A/\sqrt{-2E}$. The program builds the operators from $\mathbf p=-i\nabla$ with an exact Leibniz-rule algebra and asserts these identities, $[H,\mathbf A]=0$, $[L_i,A_j]=i\epsilon_{ijk}A_k$ and $\mathbf L\cdot\mathbf A=\mathbf A\cdot\mathbf L=0$ for $Z=1,3,7$, together with the intermediate commutators, and it asserts that conservation fails for the unsymmetrized vector and for a $1/r^2$ potential. It compares the action of $\mathbf A$ with an independent sympy evaluation, including the formula for $A_x+iA_y$ on $f(r)(x+iy)^l$. Energies and degeneracies come from diagonalizing the radial Hamiltonian in 30 Laguerre functions per $l$ with an exponent that matches no level. In the shells $n=1$ to $4$ it asserts that $\mathbf L$ and $\mathbf A$ keep the shell and are Hermitian there, that $\mathbf J_1$ and $\mathbf J_2$ are commuting angular momenta with $2j+1=n$, and that lowering the top state yields $n^2$ orthonormal states of the shell. The output, for N$^{6+}$ ($Z=7$, nonrelativistic, infinite nuclear mass), lists $j$, the energies from $-666.679$ eV upward, the $2\to1$ line at 500.009 eV or 24.7964 Å, $K^2$ and $A^2/Z^2$ for $n=3$, and elements of $K_z$ for $n=2$ and $3$.

## Numerical verification

```python
# Runge-Lenz vector and Pauli's spectrum, atomic units.
# H = p^2/2 - Z/r, p = -i grad, L = r x p, rhat = r/|r|, D = r.p,
# A = M - Z rhat, M = (p x L - L x p)/2.  Under test (r != 0):
# [H,A]=0, [L_i,A_j]=i eps A_k, L.A=A.L=0, [A_i,A_j]=-2i H eps L_k,
# A^2 = Z^2 + 2H(L^2+1).  For E<0, K=A/sqrt(-2E), J1,J2=(L+-K)/2 are commuting
# su(2) with Casimir j(j+1); E=-Z^2/(2n^2), n=2j+1, degeneracy n^2.
# A function is a dict {(a,b,c,k): v} = sum v x^a y^b z^c r^k [times exp(-kap r)]
# in normal form c<=1; an operator is {derivative orders: coefficient function}.
import numpy as np, sympy as sp
from math import comb, gamma, factorial, sqrt, exp
from itertools import product
from functools import lru_cache
from scipy.linalg import eigh
from scipy.special import roots_genlaguerre, eval_genlaguerre, gammaln
from scipy import constants as sc

def put(o, a, b, c, k, v):
    if c >= 2:  # z^2 = r^2 - x^2 - y^2
        put(o, a, b, c-2, k+2, v); put(o, a+2, b, c-2, k, -v); put(o, a, b+2, c-2, k, -v)
    else:
        o[(a, b, c, k)] = o.get((a, b, c, k), 0) + v
def clean(f, eps=0.0): return {q: v for q, v in f.items() if abs(v) > eps}
def fadd(f, g, s=1):
    o = dict(f)
    for q, v in g.items(): o[q] = o.get(q, 0) + s*v
    return clean(o)
def fmul(f, g):
    o = {}
    for p, u in f.items():
        for q, v in g.items(): put(o, p[0]+q[0], p[1]+q[1], p[2]+q[2], p[3]+q[3], u*v)
    return clean(o)
def fdiff(f, ax, kap):
    o = {}
    for q, v in f.items():
        if q[ax]:
            t = list(q); t[ax] -= 1; put(o, *t, v*q[ax])
        t = list(q); t[ax] += 1
        if q[3]: put(o, t[0], t[1], t[2], t[3]-2, v*q[3])
        if kap: put(o, t[0], t[1], t[2], t[3]-1, -v*kap)
    return clean(o)
def fder(f, orders, kap):
    for ax in range(3):
        for _ in range(orders[ax]): f = fdiff(f, ax, kap)
    return f

class Op:
    def __init__(s, t): s.t = {a: f for a, f in t.items() if f}
    def __add__(s, o):
        t = dict(s.t)
        for a, f in o.t.items(): t[a] = fadd(t.get(a, {}), f)
        return Op(t)
    def __rmul__(s, c): return Op({a: clean({q: c*v for q, v in f.items()}) for a, f in s.t.items()})
    def __sub__(s, o): return s + (-1)*o
    def __mul__(s, o):  # Leibniz rule
        t = {}
        for a, f in s.t.items():
            for b, g in o.t.items():
                for c in product(*(range(n+1) for n in a)):
                    dg = fder(g, c, 0)
                    if dg:
                        key = tuple(a[i]-c[i]+b[i] for i in range(3))
                        w = comb(a[0], c[0])*comb(a[1], c[1])*comb(a[2], c[2])
                        t[key] = fadd(t.get(key, {}), fmul(f, dg), w)
        return Op(t)
    def size(s): return max([abs(v) for f in s.t.values() for v in f.values()], default=0.0)
    def on(s, f, kap):
        o = {}
        for a, g in s.t.items(): o = fadd(o, fmul(g, fder(f, a, kap)))
        return clean(o, 1e-12)

R3 = range(3)
unit = [tuple(int(i == j) for j in R3) for i in R3]
eps = lambda i, j, k: (i-j)*(j-k)*(k-i)//2
rp = lambda k: Op({(0, 0, 0): {(0, 0, 0, k): 1.0}})
one, zero = rp(0), Op({})
X = [Op({(0, 0, 0): {unit[i]+(0,): 1.0}}) for i in R3]
P = [Op({unit[i]: {(0, 0, 0, 0): -1j}}) for i in R3]
cross = lambda U, V: [U[(i+1) % 3]*V[(i+2) % 3] - U[(i+2) % 3]*V[(i+1) % 3] for i in R3]
dot = lambda U, V: U[0]*V[0] + U[1]*V[1] + U[2]*V[2]
com = lambda a, b: a*b - b*a
def epsv(i, j, V): return zero if i == j else eps(i, j, 3-i-j)*V[3-i-j]
def same(a, b): assert (a - b).size() < 1e-12

L = cross(X, P); pxL = cross(P, L); Lxp = cross(L, P)
M = [0.5*(pxL[i] - Lxp[i]) for i in R3]
rh = [X[i]*rp(-1) for i in R3]
p2, L2, D = dot(P, P), dot(L, L), dot(X, P)
same(L2, rp(2)*p2 - D*D + 1j*D); same(com(D, p2), 2j*p2)
same(com(D, rp(-1)), 1j*rp(-1)); same(dot(P, X), D - 3j*one)
same(dot(L, X), zero); same(dot(L, P), zero)
same(dot(X, M), L2 - 1j*D); same(dot(P, M), -1j*p2)
same(dot(M, M), p2*(L2 + one)); same(dot(rh, M) + dot(M, rh), 2*(rp(-1)*(L2 + one)))
for i in R3:
    same(com(D, X[i]), -1j*X[i]); same(com(D, P[i]), 1j*P[i]); same(com(D, rh[i]), zero)
    same(pxL[i] + Lxp[i], 2j*P[i]); same(M[i], X[i]*p2 - P[i]*D); same(com(p2, M[i]), zero)
    mid = X[i]*rp(-3) - 1j*(rp(-1)*P[i]) + 1j*(X[i]*rp(-3)*D)
    same(0.5*com(p2, rh[i]), mid); same(com(rp(-1), M[i]), (-1)*mid)
    for j in R3:
        Lij = epsv(i, j, L)
        same(com(X[i]*p2, X[j]*p2), -2j*(Lij*p2)); same(com(P[i]*D, P[j]*D), zero)
        same(com(X[j]*p2, P[i]*D) - com(X[i]*p2, P[j]*D), 1j*(Lij*p2))
        same(com(M[i], M[j]), -1j*(p2*Lij))
        same(com(M[i], rh[j]) - com(M[j], rh[i]), -2j*(rp(-1)*Lij))
for Z in (1.0, 3.0, 7.0):  # identities are at most quadratic in Z; Z=7 is kept
    H = 0.5*p2 - Z*rp(-1)
    A = [M[i] - Z*rh[i] for i in R3]
    same(dot(A, A), Z*Z*one + 2*(H*(L2 + one)))
    same(dot(L, A), zero); same(dot(A, L), zero)
    for i in R3:
        same(com(H, A[i]), zero); same(com(H, L[i]), zero)
        for j in R3:
            same(com(L[i], A[j]), 1j*epsv(i, j, A))
            same(com(A[i], A[j]), -2j*(H*epsv(i, j, L)))
bad = pxL[0] - Z*rh[0]  # controls: these must not commute
assert com(H, bad).size() > 1 and com(0.5*p2 - Z*rp(-2), A[0]).size() > 1

# independent sympy application of the definition of A
xs = sp.symbols('x y z', real=True); rs = sp.sqrt(sum(s**2 for s in xs)); t = sp.Symbol('t')
tri = [(i, j, k) for i in R3 for j in R3 for k in R3 if eps(i, j, k)]
sP = lambda i, f: -sp.I*sp.diff(f, xs[i])
sL = lambda i, f: sum(eps(*q)*xs[q[1]]*sP(q[2], f) for q in tri if q[0] == i)
sA = lambda i, f: sum(eps(*q)*(sP(q[1], sL(q[2], f)) - sL(q[1], sP(q[2], f)))
                      for q in tri if q[0] == i)/2 - 7*xs[i]/rs*f
pt = (0.3, -0.7, 0.5); r0 = sqrt(sum(s*s for s in pt)); sub = dict(zip(xs, pt))
num = lambda e: complex(sp.N(sp.sympify(e).subs(sub)))
for i in R3:
    mine = A[i].on({(2, 1, 1, 1): 1.0}, 0.5)
    val = sum(v*pt[0]**a*pt[1]**b*pt[2]**c*r0**k for (a, b, c, k), v in mine.items())*exp(-r0/2)
    assert abs(val - num(sA(i, xs[0]**2*xs[1]*xs[2]*rs*sp.exp(-rs/2)))) < 1e-10
ft = sp.exp(-t/2)*sp.cos(t); ws = xs[0] + sp.I*xs[1]
for l in (0, 1, 2):  # A+ f w^l = -(w^(l+1)/r)[(l+1) f' + Z f]
    psi = ft.subs(t, rs)*ws**l
    rhs = -ws**(l+1)/rs*((l+1)*sp.diff(ft, t) + 7*ft).subs(t, rs)
    assert abs(num(sA(0, psi) + sp.I*sA(1, psi)) - num(rhs)) < 1e-10
for kap in (2.0, Z):  # term z/r of A_z exp(-kap r) vanishes only at the cusp value
    assert abs(A[2].on({(0, 0, 0, 0): 1.0}, kap).get((0, 0, 1, -1), 0) - (kap - Z)) < 1e-12

@lru_cache(None)
def ang(a, b, c): return 2*gamma((a+1)/2)*gamma((b+1)/2)*gamma((c+1)/2)/gamma((a+b+c+3)/2)
def inner(f, g, kap):
    s = 0j
    for p, u in f.items():
        for q, v in g.items():
            a, b, c = p[0]+q[0], p[1]+q[1], p[2]+q[2]
            if (a | b | c) & 1: continue
            d = a + b + c + p[3] + q[3] + 3
            s += complex(u).conjugate()*v*ang(a, b, c)*factorial(d-1)/(2*kap)**d
    return s
norm = lambda f, kap: sqrt(abs(inner(f, f, kap)))
def unitv(f, kap):
    s = norm(f, kap); return {q: v/s for q, v in f.items()}
f1, g1 = {(1, 0, 0, 1): 1.0}, {(0, 0, 0, 2): 1.0}
herm = lambda O: abs(inner(f1, O.on(g1, 1.0), 1.0) - inner(O.on(f1, 1.0), g1, 1.0))
assert herm(A[0]) < 1e-10 and herm(bad) > 1

def radial_levels(l, N=30, zeta=0.41*Z):  # basis exponent matches no Z/n
    x, w = roots_genlaguerre(N+3, 2*l); al = 2.0*l + 2
    nrm = np.array([exp(0.5*(gammaln(k+1) - gammaln(k+al+1))) for k in range(N)])[:, None]
    Pk = nrm*np.array([eval_genlaguerre(k, al, x) for k in range(N)])
    dP = nrm*np.array([-eval_genlaguerre(k-1, al+1, x) if k else 0*x for k in range(N)])
    Q = (l+1-x/2)*Pk + x*dP
    T = 0.5*(Q*w)@Q.T + 0.5*l*(l+1)*(Pk*w)@Pk.T
    return eigh((2*zeta)**2*T - 2*zeta*Z*(Pk*w*x)@Pk.T, (Pk*w*x*x)@Pk.T, eigvals_only=True)
lev = {l: radial_levels(l) for l in range(7)}
En = {n: lev[0][n-1] for n in range(1, 6)}
deg = {n: sum((2*l+1)*int(np.sum(abs(lev[l]-En[n]) < 1e-7)) for l in lev) for n in En}
for l in range(5):
    for n in range(l+1, 6): assert abs(Z/sqrt(-2*lev[l][n-l-1]) - n) < 1e-8
assert all(deg[n] == n*n for n in En)

wf = {(1, 0, 0, 0): 1.0, (0, 1, 0, 0): 1j}
def wpow(l):
    f = {(0, 0, 0, 0): 1.0}
    for _ in range(l): f = fmul(f, wf)
    return f
Lp, Lm, Ap, Am = L[0]+1j*L[1], L[0]-1j*L[1], A[0]+1j*A[1], A[0]-1j*A[1]
res = {}
for n in range(1, 5):
    kap, E = Z/n, En[n]; s = sqrt(-2*E); basis, lab = [], []
    for l in range(n):  # Laguerre radial functions times solid harmonics
        rad = {(0, 0, 0, i): (-2*kap)**i*comb(n+l, n-l-1-i)/factorial(i) for i in range(n-l)}
        y = wpow(l)
        for m in range(l, -l-1, -1):
            basis.append(unitv(fmul(rad, y), kap)); lab.append((l, m)); y = Lm.on(y, 0)
    for b in basis: assert norm(fadd(H.on(b, kap), b, -E), kap) < 1e-8
    def matrix(O):
        out = np.zeros((n*n, n*n), complex); sq = np.zeros(n*n)
        for c, b in enumerate(basis):
            g = O.on(b, kap); sq[c] = norm(g, kap)**2; rem = g
            for r_, bb in enumerate(basis):
                out[r_, c] = inner(bb, g, kap); rem = fadd(rem, bb, -out[r_, c])
            assert norm(clean(rem, 1e-13), kap) < 1e-8  # O keeps the shell
        assert np.allclose(out, out.conj().T, atol=1e-9)
        return out, sq
    Lx = [matrix(O)[0] for O in L]; Aq = [matrix(O) for O in A]
    K = [a[0]/s for a in Aq]; A2 = sum(a[1] for a in Aq)
    assert np.allclose(A2, [Z*Z + 2*E*(l*(l+1)+1) for l, m in lab], atol=1e-7)
    J1 = [(Lx[i]+K[i])/2 for i in R3]; J2 = [(Lx[i]-K[i])/2 for i in R3]
    for i in R3:
        j_, k_ = (i+1) % 3, (i+2) % 3
        for J in (J1, J2): assert np.allclose(J[i]@J[j_] - J[j_]@J[i], 1j*J[k_], atol=1e-8)
        for q in R3: assert np.allclose(J1[i]@J2[q], J2[q]@J1[i], atol=1e-8)
    cas = sum(J@J for J in J1); c0 = cas[0, 0].real
    assert np.allclose(cas, c0*np.eye(n*n), atol=1e-8)
    assert np.allclose(sum(J@J for J in J2), cas, atol=1e-8)
    j = (sqrt(1+4*c0)-1)/2
    assert abs(2*j+1-n) < 1e-8 and abs(E + Z*Z/(2*(2*j+1)**2)) < 1e-7
    ms = np.arange(n) - (n-1)/2
    assert np.allclose(np.linalg.eigvalsh(J1[2]+0.137*J2[2]),
                       np.sort((ms[:, None]+0.137*ms).ravel()), atol=1e-8)
    top = unitv(wpow(n-1), kap)  # top state and its multiplet
    assert norm(Ap.on(top, kap), kap) < 1e-9 and norm(Lp.on(top, kap), kap) < 1e-9
    other = unitv(wpow(n-1), 1.3*kap)
    assert norm(Ap.on(other, 1.3*kap), 1.3*kap) > 0.1
    d1, d2 = 0.5*(Lm + (1/s)*Am), 0.5*(Lm - (1/s)*Am)
    mult, u = [], top
    for a in range(n):
        v = u
        for b in range(n):
            mult.append(v); v = d2.on(v, kap)
            if b < n-1: v = unitv(v, kap)
        assert norm(v, kap) < 1e-7
        u = d1.on(u, kap)
        if a < n-1: u = unitv(u, kap)
    assert norm(u, kap) < 1e-7
    U = np.array([[inner(b, v, kap) for v in mult] for b in basis])
    assert np.allclose(U.conj().T@U, np.eye(n*n), atol=1e-7)
    res[n] = dict(j=j, c=c0, K=K, A2=A2, lab=lab, Az=Aq[2][0], s=s)

Eh = sc.physical_constants['Hartree energy in eV'][0]
a0 = sc.physical_constants['Bohr radius'][0]*1e10
hc = sc.h*sc.c/sc.e*1e10
print(f"N6+, Z = {Z:.0f}, nonrelativistic, infinite nuclear mass")
print(f"hartree = {Eh:.6f} eV; bohr = {a0:.6f} angstrom")
print(f"unit of A, hartree*bohr = {Eh*a0:.5f} eV angstrom; hc = {hc:.3f} eV angstrom")
for n in res:
    print(f"n={n}: j(j+1) = {abs(res[n]['c']):.4f}, j = {abs(res[n]['j']):.4f}, "
          f"Z^2/(-2E) = {Z*Z/(-2*En[n]):.4f}, degeneracy {deg[n]}")
    print(f"n={n}: E = {En[n]:.6f} hartree = {En[n]*Eh:.3f} eV, sqrt(-2E) = {res[n]['s']:.5f} a.u.")
dE = (En[2]-En[1])*Eh
print(f"2->1 line: {dE:.3f} eV, wavelength {hc/dE:.4f} angstrom")
i2, i3 = res[2]['lab'].index, res[3]['lab'].index
print(f"|<2p0|K_z|2s>| = {abs(res[2]['K'][2][i2((1,0)), i2((0,0))]):.5f} (dimensionless)")
print(f"|<2p0|A_z|2s>| = {abs(res[2]['Az'][i2((1,0)), i2((0,0))])*Eh*a0:.3f} eV angstrom")
for l in range(3):
    a2 = res[3]['A2'][i3((l, 0))]; k2 = a2/res[3]['s']**2
    print(f"n=3 l={l}: K^2 = {k2:.5f}, A^2/Z^2 = {a2/Z**2:.5f}, L^2+K^2+1 = {l*(l+1)+k2+1:.5f}")
ix = [i3((l, 0)) for l in range(3)]; Kz = res[3]['K'][2][np.ix_(ix, ix)]
print(f"|<3p0|K_z|3s>|^2 = {abs(Kz[1,0])**2:.5f}, |<3d0|K_z|3p0>|^2 = {abs(Kz[2,1])**2:.5f}")
print("n=3, m=0 eigenvalues of K_z:", np.round(np.linalg.eigvalsh(Kz), 6) + 0.0)
print(f"n=3 top state decay length n*a0/Z = {3*a0/Z:.5f} angstrom")
print(f"neglected: (Z alpha)^2 = {(Z*sc.alpha)**2:.2e}, m_e/(14 u) = {sc.m_e/(14*sc.m_u):.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
N6+, Z = 7, nonrelativistic, infinite nuclear mass
hartree = 27.211386 eV; bohr = 0.529177 angstrom
unit of A, hartree*bohr = 14.39965 eV angstrom; hc = 12398.420 eV angstrom
n=1: j(j+1) = 0.0000, j = 0.0000, Z^2/(-2E) = 1.0000, degeneracy 1
n=1: E = -24.500000 hartree = -666.679 eV, sqrt(-2E) = 7.00000 a.u.
n=2: j(j+1) = 0.7500, j = 0.5000, Z^2/(-2E) = 4.0000, degeneracy 4
n=2: E = -6.125000 hartree = -166.670 eV, sqrt(-2E) = 3.50000 a.u.
n=3: j(j+1) = 2.0000, j = 1.0000, Z^2/(-2E) = 9.0000, degeneracy 9
n=3: E = -2.722222 hartree = -74.075 eV, sqrt(-2E) = 2.33333 a.u.
n=4: j(j+1) = 3.7500, j = 1.5000, Z^2/(-2E) = 16.0000, degeneracy 16
n=4: E = -1.531250 hartree = -41.667 eV, sqrt(-2E) = 1.75000 a.u.
2->1 line: 500.009 eV, wavelength 24.7964 angstrom
|<2p0|K_z|2s>| = 1.00000 (dimensionless)
|<2p0|A_z|2s>| = 50.399 eV angstrom
n=3 l=0: K^2 = 8.00000, A^2/Z^2 = 0.88889, L^2+K^2+1 = 9.00000
n=3 l=1: K^2 = 6.00000, A^2/Z^2 = 0.66667, L^2+K^2+1 = 9.00000
n=3 l=2: K^2 = 2.00000, A^2/Z^2 = 0.22222, L^2+K^2+1 = 9.00000
|<3p0|K_z|3s>|^2 = 2.66667, |<3d0|K_z|3p0>|^2 = 1.33333
n=3, m=0 eigenvalues of K_z: [-2.  0.  2.]
n=3 top state decay length n*a0/Z = 0.22679 angstrom
neglected: (Z alpha)^2 = 2.61e-03, m_e/(14 u) = 3.9e-05
ALL CHECKS PASSED
```
